# Diffusion-Limited Growth of Dopant Precipitates and the Three-Halves Law: verification in Python

```python
"""
Result under test: N equal spheres per volume, all present at t = 0 with
negligible radius, grow by diffusion so that the precipitated fraction is
    F = (t/tau)**1.5,  tau = Rf**2/(2 D S),  Rf**3 = 3 S/(4 pi N)
for small S and little depletion.
c0, cs, cp : initial, solubility and precipitate dopant concentrations
S = (c0-cs)/(cp-cs);  D : diffusivity;  R : radius;  Rf : final radius
F = (R/Rf)**3 : precipitated part of the excess that can precipitate
L : radius of the cell that belongs to one precipitate, 4 pi N L^3/3 = 1
The cell solver stands for evenly spaced precipitates; randomly placed ones
overlap less regularly and gain less speed from it.
It uses L as length unit and L^2/D as time unit.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc, expit


def grow_in_cell(S, t_end):
    """Full diffusion equation with a moving surface, no steady field."""
    n, stretch = 200, 7.0
    g = np.expm1(stretch * np.linspace(0, 1, n + 1)) / np.expm1(stretch)
    R_seed = 0.01 * S ** (1 / 3)

    def rhs(t, y):
        R = y[-1]
        w = np.concatenate(([0.0], y[:-1]))   # (c-cs)/(c0-cs)
        r = R + (1 - R) * g
        h1, h2 = r[1] - r[0], r[2] - r[0]
        slope = (w[1] * h2 / h1 - w[2] * h1 / h2) / (h2 - h1)
        R_rate = S * slope
        face = 0.5 * (r[1:] + r[:-1])
        flow = face ** 2 * np.diff(w) / np.diff(r)
        volume = (np.append(face[1:], 1.0) ** 3 - face ** 3) / 3
        change = (np.append(flow[1:], 0.0) - flow) / volume
        change += R_rate * (1 - g[1:]) * np.gradient(w, r)[1:]
        return np.append(change, R_rate)

    start = np.append(np.ones(n), R_seed)
    sol = solve_ivp(rhs, (0, t_end), start, method="BDF",
                    rtol=1e-6, atol=1e-9, dense_output=True)
    assert sol.success
    R = sol.y[-1, -1]
    r = R + (1 - R) * g
    w = np.concatenate(([0.0], sol.y[:-1, -1]))
    total = R ** 3 / S + simpson(3 * r ** 2 * w, x=r)
    total_start = R_seed ** 3 / S + 1 - R_seed ** 3
    assert abs(total - total_start) < 3e-3    # dopant is conserved
    return lambda t: sol.sol(t)[-1]


def scaled_time(u):
    """t/tau at which R/Rf = u, from the closed form."""
    root3 = np.sqrt(3)
    return (np.log((1 + u + u * u) / (1 - u) ** 2) / 3
            - 2 / root3 * (np.arctan((2 * u + 1) / root3) - np.pi / 6))


def fraction_closed(x):
    u = brentq(lambda v: scaled_time(v) - x, 0, 1 - 1e-12, xtol=1e-15)
    return u ** 3


def similarity_constant(S):
    """lambda in the isolated-sphere solution R = 2 lambda sqrt(D t)."""
    def balance(a):
        tail = np.sqrt(np.pi) * a * np.exp(a * a) * erfc(a)
        return 2 * a * a * (1 - tail) - S
    return brentq(balance, 1e-8, 1.0, xtol=1e-14)


# Example: phosphorus in silicon, rough values, centimetres and seconds
T = 1173.0
c0, cs, cp = 1e21, 3e20, 2.5e22
D, N = 1e-14, 3e15
gamma = 0.3              # interface energy, J/m2, rough
layer = 200e-7           # doped layer thickness
aspect = 3.0             # length/width of an elongated precipitate
dos_mass = 1.1           # conduction-band density-of-states mass, rough
t_ref = 600.0
nm = 1e-7
S = (c0 - cs) / (cp - cs)
L = (3 / (4 * np.pi * N)) ** (1 / 3)
Rf = L * S ** (1 / 3)
tau = Rf ** 2 / (2 * D * S)

# Small-S limit: exponent and prefactor from the full diffusion equation
S_small = 1e-5
tau_small = 0.5 * S_small ** (-1 / 3)
R_small = grow_in_cell(S_small, 0.12 * tau_small)
F_a, F_b, F_c = [R_small(x * tau_small) ** 3 / S_small
                 for x in (0.02, 0.05, 0.10)]
power_small = np.log(F_c / F_a) / np.log(5)
ratio_small = F_b / 0.05 ** 1.5
assert abs(power_small - 1.5) < 0.03
assert abs(ratio_small - 1) < 0.02

# Overlapping fields, even spacing: growth-rate factor 1/(1-9R/(5L))
S_mid = 1e-3
R_mid = grow_in_cell(S_mid, 3.0)


def overlap_rate(t, q):
    R = np.sqrt(q)
    return 2 * S_mid * (1 - R ** 3 / S_mid) / ((1 - R ** 3) * (1 - 1.8 * R))


q_start = [(0.01 * S_mid ** (1 / 3)) ** 2]
overlap = solve_ivp(overlap_rate, (0, 3), q_start, rtol=1e-9, atol=1e-13,
                    t_eval=[1.0, 3.0])
overlap_error = max(abs(q ** 1.5 / R_mid(t) ** 3 - 1)
                    for t, q in zip(overlap.t, overlap.y[0]))
assert overlap_error < 0.02

# Example in the cell, and the isolated-sphere similarity solution
R_cell = grow_in_cell(S, 1.01 * 1800 * D / L ** 2)


def fraction_cell(t):
    return R_cell(t * D / L ** 2) ** 3 / S


lam = similarity_constant(S)
slope_cell = (R_cell(0.02) ** 2 - R_cell(0.01) ** 2) / 0.01
assert abs(slope_cell / (4 * lam ** 2) - 1) < 0.01
F_isolated = (4 * lam ** 2 * D * 60) ** 1.5 / (S * L ** 3)
assert abs(fraction_cell(60) / F_isolated - 1) < 0.025
S_tiny = 1e-4
excess = 2 * similarity_constant(S_tiny) ** 2 / S_tiny - 1
assert abs(excess / np.sqrt(np.pi * S_tiny / 2) - 1) < 0.03
power_cell = np.log(fraction_cell(600) / fraction_cell(60)) / np.log(10)
assert abs(power_cell - 1.5) < 0.08

# First depletion correction
y_small = 0.01 ** 1.5
depletion_coeff = (1 - fraction_closed(0.01) / y_small) / y_small
assert abs(depletion_coeff - 0.6) < 0.01

# Growth equation with exact dopant balance, with or without capillarity.
# Capillarity is that of a neutral solute. For fully ionized donors the
# electrons lower R_crit to about 0.4 nm and weaken the effect on F.
cap_length = 2 * gamma / (cp * 1e6) / (const.k * T) * 100
R_crit = cap_length / np.log(c0 / cs)


def fraction_growth(t_end, length, R_start):
    def rate(t, q):
        R = np.sqrt(q)
        phi = 4 * np.pi * N * R ** 3 / 3
        mean = (c0 - phi * cp) / (1 - phi)
        surface = cs * np.exp(length / R)
        return 2 * D * (mean - surface) / (cp - surface)
    sol = solve_ivp(rate, (0, t_end), [R_start ** 2],
                    rtol=1e-9, atol=1e-22)
    assert sol.success
    return sol.y[0, -1] ** 1.5 / Rf ** 3


for t in (600, 1800):
    direct = fraction_growth(t, 0.0, 1e-3 * Rf)
    assert abs(direct / fraction_closed(t / tau) - 1) < 0.01
F_cap = fraction_growth(t_ref, cap_length, 1.1 * R_crit)
F_no_cap = fraction_growth(t_ref, 0.0, 1.1 * R_crit)
assert F_cap < F_no_cap

# Diffusivity proportional to c^2: steady field by shooting in R/r
ratio_c = cs / c0


def far_to_surface(K):
    sol = solve_ivp(lambda s, y: [y[1], -2 * y[1] ** 2 / y[0]], (0, 1),
                    [1.0, -K], rtol=1e-9, atol=1e-11)
    return sol.y[0, -1] - ratio_c


D_factor = brentq(far_to_surface, 0.2, 0.33) / (1 - ratio_c)
D_mean = quad(lambda c: c * c, ratio_c, 1)[0] / (1 - ratio_c)
assert abs(D_factor / D_mean - 1) < 1e-4

# Built-in field if all donors are ionized: Fermi-Dirac electrons in a
# parabolic band
mass = dos_mass * const.m_e
Nc = 2 * (2 * np.pi * mass * const.k * T / const.h ** 2) ** 1.5 * 1e-6


def fermi_level(c):
    def mismatch(eta):
        val = quad(lambda y: 2 * y * y * expit(eta - y * y), 0, 9,
                   epsabs=0, epsrel=1e-10)[0]
        return np.log(2 / np.sqrt(np.pi) * val) - np.log(c / Nc)
    return brentq(mismatch, -20, 40, xtol=1e-11)


def field_factor(c):
    step = fermi_level(1.01 * c) - fermi_level(0.99 * c)
    return 1 + step / np.log(1.01 / 0.99)


assert abs(field_factor(1e16) - 2) < 2e-3     # nondegenerate limit

# Elongated precipitate: potential of a uniform line between the foci
focus = np.sqrt(aspect ** 2 - 1)


def line_potential(z, rho):
    return quad(lambda s: 1 / np.hypot(z - s, rho),
                -focus, focus)[0] / (2 * focus)


potentials = [line_potential(aspect * np.cos(a), np.sin(a))
              for a in (0.0, 0.8, np.pi / 2)]
assert np.ptp(potentials) < 1e-8              # surface is equipotential
shape_factor = 1 / potentials[0] / aspect ** (1 / 3)

# Loss through the inner face of the doped layer
spread = 2 * np.sqrt(D * t_ref)
loss = quad(lambda z: 0.5 * erfc((layer - z) / spread), 0, layer)[0] / layer

print(f"temperature                        {T:.0f} K")
print(f"initial dissolved c0               {c0:.2e} cm^-3")
print(f"solubility cs                      {cs:.2e} cm^-3")
print(f"precipitate concentration cp       {cp:.2e} cm^-3")
print(f"diffusivity D                      {D:.1e} cm2/s")
print(f"precipitate density N              {N:.1e} cm^-3")
print(f"supersaturation S                  {S:.5f}")
print(f"cell radius L                      {L/nm:.2f} nm")
print(f"final radius Rf                    {Rf/nm:.2f} nm")
print(f"time scale tau                     {tau:.0f} s")
print("t (s): R law (nm), F law, F depletion formula, F full cell")
for t in (60, 300, 600, 1800):
    R_law = np.sqrt(2 * D * S * t) / nm
    print(f"{t:5d}: {R_law:.2f}, {(t/tau)**1.5:.5f}, "
          f"{fraction_closed(t/tau):.5f}, {fraction_cell(t):.5f}")
F_ref = fraction_closed(t_ref / tau)
phi_ref = F_ref * S
mean_ref = (c0 - phi_ref * cp) / (1 - phi_ref)
print(f"at {t_ref:.0f} s, depletion formula:")
print(f"  precipitate volume fraction      {phi_ref:.5f}")
print(f"  share of all dopant precipitated {phi_ref*cp/c0:.4f}")
print(f"  mean dissolved concentration     {mean_ref:.3e} cm^-3")
print(f"small-S test, S                    {S_small:.0e}")
print(f"  exponent, t/tau 0.02 to 0.10     {power_small:.4f}")
print(f"  F/(t/tau)^1.5 at t/tau = 0.05    {ratio_small:.4f}")
print(f"example exponent, 60 to 600 s      {power_cell:.4f}")
print(f"depletion coefficient              {depletion_coeff:.4f}")
print(f"similarity constant lambda         {lam:.5f}")
print(f"exact/steady R^2 rate, isolated    {2*lam**2/S:.4f}")
print(f"isolated-sphere F at 60 s          {F_isolated:.5f}")
print(f"overlap formula, S = {S_mid:.0e}: error {100*overlap_error:.2f} %")
print(f"neglected effects at {t_ref:.0f} s:")
print(f"  full cell F / depletion formula  {fraction_cell(t_ref)/F_ref:.3f}")
print(f"  interface energy                 {gamma:.1f} J/m2")
print(f"  capillary length                 {cap_length/nm:.2f} nm")
print(f"  critical radius, neutral solute  {R_crit/nm:.2f} nm")
print(f"  seed time Rcrit^2/(2DS)          {R_crit**2/(2*D*S):.1f} s")
print(f"  F from 1.1 Rcrit, capillarity    {F_cap:.4f}")
print(f"  F from 1.1 Rcrit, none           {F_no_cap:.4f}")
print(f"  D~c^2: rate factor, steady       {D_factor:.3f}")
print(f"  D~c^2: early F factor, steady    {D_factor**1.5:.3f}")
print(f"  electron mass (density of states) {dos_mass:.1f} m_e")
print(f"  band density Nc                  {Nc:.2e} cm^-3")
print(f"  field factor on D at cs          {field_factor(cs):.2f}")
print(f"  field factor on D at c0          {field_factor(c0):.2f}")
print(f"  length/width {aspect:.0f}: rate factor     {shape_factor:.3f}")
print(f"  length/width {aspect:.0f}: early F factor  {shape_factor**1.5:.3f}")
print(f"  layer thickness                  {layer/nm:.0f} nm")
print(f"  dopant lost from layer           {100*loss:.1f} %")
print(f"  atomic length cp^(-1/3)          {cp**(-1/3)/nm:.2f} nm")
print("checks complete")
```

Printed output:

```
temperature                        1173 K
initial dissolved c0               1.00e+21 cm^-3
solubility cs                      3.00e+20 cm^-3
precipitate concentration cp       2.50e+22 cm^-3
diffusivity D                      1.0e-14 cm2/s
precipitate density N              3.0e+15 cm^-3
supersaturation S                  0.02834
cell radius L                      43.01 nm
final radius Rf                    13.11 nm
time scale tau                     3034 s
t (s): R law (nm), F law, F depletion formula, F full cell
   60: 1.84, 0.00278, 0.00278, 0.00395
  300: 4.12, 0.03109, 0.03052, 0.04391
  600: 5.83, 0.08794, 0.08349, 0.12344
 1800: 10.10, 0.45695, 0.35446, 0.53623
at 600 s, depletion formula:
  precipitate volume fraction      0.00237
  share of all dopant precipitated 0.0592
  mean dissolved concentration     9.431e+20 cm^-3
small-S test, S                    1e-05
  exponent, t/tau 0.02 to 0.10     1.4898
  F/(t/tau)^1.5 at t/tau = 0.05    1.0056
example exponent, 60 to 600 s      1.4947
depletion coefficient              0.5997
similarity constant lambda         0.13349
exact/steady R^2 rate, isolated    1.2575
isolated-sphere F at 60 s          0.00392
overlap formula, S = 1e-03: error 1.21 %
neglected effects at 600 s:
  full cell F / depletion formula  1.479
  interface energy                 0.3 J/m2
  capillary length                 1.48 nm
  critical radius, neutral solute  1.23 nm
  seed time Rcrit^2/(2DS)          26.7 s
  F from 1.1 Rcrit, capillarity    0.0544
  F from 1.1 Rcrit, none           0.0901
  D~c^2: rate factor, steady       0.463
  D~c^2: early F factor, steady    0.315
  electron mass (density of states) 1.1 m_e
  band density Nc                  2.24e+20 cm^-3
  field factor on D at cs          2.46
  field factor on D at c0          3.42
  length/width 3: rate factor     1.113
  length/width 3: early F factor  1.173
  layer thickness                  200 nm
  dopant lost from layer           6.9 %
  atomic length cp^(-1/3)          0.34 nm
checks complete
```
